# Does perfect synergy prove that an etch cycle is self-limiting?: test program

```python
"""
Result under test: perfect etch synergy does not imply self-limitation.
A metal is oxidised for a time t1, then its oxide is removed for a time t2.
Oxide thickness X obeys X^2 + A X = B t1, with A = 2 D/k, B = 2 D eps.
D: oxidant diffusivity in oxide; k: interface rate constant;
eps: dissolved oxidant concentration at the outer surface / bound oxidant;
R: oxide volume per volume of metal consumed. Etch per cycle EPC = X/R.
Synergy S = 1 - (alpha + beta)/EPC, alpha and beta: single-step removals.
Zero single-step removal is a premise of the ideal cycle, not a test.
Lengths are in nm and times in s unless a name says otherwise.
"""
import numpy as np
from scipy.integrate import solve_ivp, quad
from scipy.constants import k as k_B, e as q_e, atomic_mass

D, k, eps, R = 5.0, 10.0, 0.01, 3.3
A, B = 2 * D / k, 2 * D * eps
t_ref, t_long = 30.0, 3000.0
w_ox, t_remove = 0.5, 60.0        # oxide removal rate and removal time
leak = 1e-3                     # attack rate on bare metal, leaky cycle


def depth(t, a=A, b=B):
    return (-a + np.sqrt(a * a + 4 * b * t)) / 2


def rate(X):
    return eps / (X / D + 1 / k)


def grow(X0, t, loss=0.0):
    """Integrate the flux balance numerically."""
    if t == 0:
        return X0
    s = solve_ivp(lambda _, y: [rate(y[0]) - loss], (0, t), [X0],
                  method="LSODA", rtol=1e-9, atol=1e-11)
    assert s.success
    return s.y[0, -1]


def run_cycle(t1, t2, attack):
    """March through one cycle and count the metal that leaves."""
    oxide, metal_lost, dt = grow(0.0, t1), 0.0, 0.005
    for _ in range(int(round(t2 / dt))):
        taken = min(oxide, w_ox * dt)
        oxide -= taken
        spare_time = dt - taken / w_ox
        metal_lost += taken / R + attack * spare_time
    return metal_lost


def synergy(t1, t2, attack):
    alpha = run_cycle(t1, 0, attack)
    beta = run_cycle(0, t2, attack)
    epc = run_cycle(t1, t2, attack)
    return epc, beta, 1 - (alpha + beta) / epc


# Full diffusion with a moving interface, no quasi-steady assumption.
def moving_boundary(t_end, ratio):
    # D and k are rescaled so that A and B stay fixed when ratio changes
    diff, react = B / (2 * ratio), B / (ratio * A)
    n, X0 = 40, 0.01
    z = np.linspace(0, 1, n + 1)
    h = z[1]
    g = react * X0 / diff
    c0 = 1 - z * g / (1 + g)
    t0 = (X0**2 + A * X0) / B

    def rhs(_, y):
        X, c = y[-1], np.concatenate(([1.0], y[:-1]))
        speed = react * ratio * c[-1]
        slope = -X * react * c[-1] * (1 + ratio * c[-1]) / diff
        ext = np.append(c, c[-2] + 2 * h * slope)
        second = (ext[2:] - 2 * ext[1:-1] + ext[:-2]) / h**2
        first = (ext[2:] - ext[:-2]) / (2 * h)
        dc = diff / X**2 * second + z[1:] * speed / X * first
        return np.append(dc, speed)

    s = solve_ivp(rhs, (t0, t_end), np.append(c0[1:], X0),
                  method="BDF", rtol=1e-7, atol=1e-9)
    assert s.success
    return s.y[-1, -1]


short_small = 1 - moving_boundary(t_long, eps) / depth(t_long)
short_large = 1 - moving_boundary(t_long, 10 * eps) / depth(t_long)
assert 0 < short_small < eps
assert 7 < short_large / short_small < 13

# Integrated growth against the closed form, and its logarithmic slope.
times = [30.0, 60.0, 300.0, 3000.0]
for t in times:
    assert abs(grow(0, t) / depth(t) - 1) < 1e-6


def log_slope(t):
    return (depth(t) + A) / (2 * depth(t) + A)


for t in (t_ref, t_long):
    numeric = np.log(grow(0, 1.01 * t) / grow(0, t / 1.01))
    numeric /= 2 * np.log(1.01)
    assert abs(numeric - log_slope(t)) < 1e-4
assert grow(0, 2 * t_long) / grow(0, t_long) > np.sqrt(2)

# Three laws matched at t_ref; time to a depth is the integral of 1/rate.
X_ref, X_long = depth(t_ref), depth(t_long)
tau_log, tau_sat = 1.0, 5.0
L_log = X_ref / np.log(1 + t_ref / tau_log)
X_sat = X_ref / (1 - np.exp(-t_ref / tau_sat))


def log_depth(t):
    return L_log * np.log(1 + t / tau_log)


def sat_depth(t):
    return X_sat * (1 - np.exp(-t / tau_sat))


def log_rate(X):
    return L_log / tau_log * np.exp(-X / L_log)


def sat_rate(X):
    return (X_sat - X) / tau_sat


for law, speed, t in ((depth, rate, t_long), (log_depth, log_rate, t_long),
                      (sat_depth, sat_rate, 20.0)):
    arrival = quad(lambda X: 1 / speed(X), 0, law(t), limit=200)[0]
    assert abs(arrival / t - 1) < 1e-6

# Ideal and leaky cycles, counted by marching.
ideal = [synergy(t, t_remove, 0.0) for t in (t_ref, t_long)]
leaky = [synergy(t, t_remove, leak) for t in (t_ref, t_long)]
for t, (epc, beta, S) in zip((t_ref, t_long), leaky):
    formula = depth(t) / R + leak * (t_remove - depth(t) / w_ox)
    assert abs(epc / formula - 1) < 1e-5
assert leaky[1][2] > leaky[0][2]

# Truncated removal: repeat cycles until the leftover oxide settles.
t_short = 10.0
strip = w_ox * t_short


def truncated(t1):
    left = 0.0
    for _ in range(180):
        full = grow(left, t1)
        taken = min(full, strip)
        left = full - taken
    return left, taken / R


truncated_runs = [truncated(t) for t in (t_long, 2 * t_long)]
for t, (left, epc) in zip((t_long, 2 * t_long), truncated_runs):
    predicted = (B * t - strip**2 - A * strip) / (2 * strip)
    assert abs(left / predicted - 1) < 1e-3

# Linear drift of a charged oxidant under a fixed potential drop.
# The field is taken as uniform, so the ions' charge must be balanced
# locally; without that balance the flux is far lower in thick oxide.
# The EPC also assumes a removal step long enough to clear all the oxide.
T, volts, hop = 550.0, 1.0, 0.3
u = q_e * volts / (k_B * T)
F = u / (1 - np.exp(-u))
A_field = A * F * np.exp(-u)


def drift_flux(X, n=8000):
    """Unit flux is traced back from the interface to the surface."""
    h, c = X / n, 1 / k
    for _ in range(n):
        c = (1 + c * (D / h - D * u / (2 * X)))
        c /= D / h + D * u / (2 * X)
    return 1 / c


for X in (X_ref, X_long):
    formula = 2 * D * F / (2 * X + A_field)
    assert abs(drift_flux(X) / formula - 1) < 1e-3
field_epc = [depth(t, A_field, B * F) / R for t in (t_ref, t_long)]

# Oxide sputtering bounds the oxide but not the loss of metal.
test_loss = 0.005
X_bound = (B / test_loss - A) / 2
late = [grow(0, t, test_loss) for t in (5e4, 1e5)]
assert all(abs(X / X_bound - 1) < 1e-4 for X in late)
n_W = 63.0                      # rough tungsten atoms per nm^3
ion_flux, yield_W = 10.0, 1e-5  # ions per nm^2 s; assumed atoms per ion
sputtered = ion_flux * yield_W * t_long / n_W
sputter_bound = (B / (ion_flux * yield_W * R / n_W) - A) / 2

# Further sizes: supply of oxygen atoms, temperature drift, finite film.
O_density = 1e20                # per m^3
O_speed = np.sqrt(8 * k_B * T / (np.pi * 16 * atomic_mass))
supply = O_density * O_speed / 4 * 1e-18
demand = 3 * n_W / R * rate(0)
E_act, dT = 1.0, 10.0
D_factor = np.exp(E_act * q_e / k_B * (1 / T - 1 / (T + dT)))
hot_depth = depth(t_long, A * D_factor, B * D_factor)
film = 50.0
film_time = quad(lambda X: 1 / rate(X), 0, R * film)[0]

print(f"Diffusivity D = {D:.1f} nm^2/s; interface k = {k:.1f} nm/s")
print(f"Concentration ratio eps = {eps:.3f}; volume ratio R = {R:.1f}")
print(f"A = {A:.3f} nm; B = {B:.3f} nm^2/s")
print(f"Initial oxide growth rate = {rate(0):.3f} nm/s")
for t in times:
    print(f"Exposure {t:.0f} s: oxide = {depth(t):.3f} nm, "
          f"EPC = {depth(t)/R:.3f} nm")
    print(f"  matched laws, EPC: logarithmic {log_depth(t)/R:.3f} nm, "
          f"saturating {sat_depth(t)/R:.3f} nm")
print(f"Log law: length = {L_log:.4f} nm, time = {tau_log:.1f} s")
print(f"Saturating law: limit = {X_sat:.4f} nm, time = {tau_sat:.1f} s")
print(f"Log-law EPC gain per late decade = {L_log*np.log(10)/R:.3f} nm")
for name, law in (("parabolic", depth), ("logarithmic", log_depth),
                  ("saturating", sat_depth)):
    print(f"EPC ratio, 60 s to 30 s, {name} = {law(60)/law(30):.4f}")
for t in (t_ref, t_long):
    print(f"Parabolic log-log slope at {t:.0f} s = {log_slope(t):.4f}")
print(f"Oxide removal rate = {w_ox:.2f} nm/s; time = {t_remove:.0f} s")
print(f"Time to clear oxide of {t_long:.0f} s = {X_long/w_ox:.1f} s")
for t, (epc, beta, S) in zip((t_ref, t_long), ideal):
    print(f"Ideal cycle, {t:.0f} s: EPC = {epc:.3f} nm, S = {100*S:.1f} %")
print(f"Leak rate = {leak:.4f} nm/s; beta = {leaky[0][1]:.3f} nm")
for t, (epc, beta, S) in zip((t_ref, t_long), leaky):
    print(f"Leaky cycle, {t:.0f} s: EPC = {epc:.3f} nm, S = {100*S:.1f} %")
print(f"Truncated removal: {t_short:.0f} s, strips {strip:.1f} nm oxide")
for t, (left, epc) in zip((t_long, 2 * t_long), truncated_runs):
    print(f"  exposure {t:.0f} s: EPC = {epc:.3f} nm, left = {left:.2f} nm")
swelling = X_ref - X_ref / R
gauge_S = 1 + swelling / (X_ref / R)
print(f"Swelling at 30 s = {swelling:.3f} nm; gauge S = {100*gauge_S:.0f} %")
print(f"Quasi-steady excess depth at 3000 s = {100*short_small:.3f} %")
print(f"  same with eps ten times larger = {100*short_large:.3f} %")
print(f"Temperature = {T:.0f} K; kT = {k_B*T/q_e:.4f} eV")
print(f"Potential drop = {volts:.1f} V; drift factor on B = {F:.2f}")
print(f"Nonlinear-field length, hop {hop:.1f} nm = {hop*u/2:.2f} nm")
print(f"Field at 30 s = {10*volts/X_ref:.2f} MV/cm; "
      f"at 3000 s = {10*volts/X_long:.2f} MV/cm")
print(f"EPC, uniform-field drift, full removal: 30 s {field_epc[0]:.2f} nm, "
      f"3000 s {field_epc[1]:.2f} nm")
print(f"Sputter inputs: {ion_flux:.0f} ions/(nm^2 s), yield {yield_W:.0e}")
print(f"Metal sputtered in 3000 s = {sputtered:.4f} nm")
print(f"Oxide bound set by sputtering = {sputter_bound/1000:.2f} um")
print(f"O-atom density = {O_density*1e-6:.1e} cm^-3; "
      f"demand/supply = {demand/supply:.1e}")
print(f"+{dT:.0f} K at {E_act:.1f} eV: D factor = {D_factor:.3f}, "
      f"EPC factor at 3000 s = {hot_depth/X_long:.3f}")
print(f"Time to oxidise a {film:.0f} nm film = {film_time/3600:.1f} h")
print("success")
```

Running it gives:

```
Diffusivity D = 5.0 nm^2/s; interface k = 10.0 nm/s
Concentration ratio eps = 0.010; volume ratio R = 3.3
A = 1.000 nm; B = 0.100 nm^2/s
Initial oxide growth rate = 0.100 nm/s
Exposure 30 s: oxide = 1.303 nm, EPC = 0.395 nm
  matched laws, EPC: logarithmic 0.395 nm, saturating 0.395 nm
Exposure 60 s: oxide = 2.000 nm, EPC = 0.606 nm
  matched laws, EPC: logarithmic 0.473 nm, saturating 0.396 nm
Exposure 300 s: oxide = 5.000 nm, EPC = 1.515 nm
  matched laws, EPC: logarithmic 0.656 nm, saturating 0.396 nm
Exposure 3000 s: oxide = 16.828 nm, EPC = 5.099 nm
  matched laws, EPC: logarithmic 0.920 nm, saturating 0.396 nm
Log law: length = 0.3794 nm, time = 1.0 s
Saturating law: limit = 1.3060 nm, time = 5.0 s
Log-law EPC gain per late decade = 0.265 nm
EPC ratio, 60 s to 30 s, parabolic = 1.5352
EPC ratio, 60 s to 30 s, logarithmic = 1.1971
EPC ratio, 60 s to 30 s, saturating = 1.0025
Parabolic log-log slope at 30 s = 0.6387
Parabolic log-log slope at 3000 s = 0.5144
Oxide removal rate = 0.50 nm/s; time = 60 s
Time to clear oxide of 3000 s = 33.7 s
Ideal cycle, 30 s: EPC = 0.395 nm, S = 100.0 %
Ideal cycle, 3000 s: EPC = 5.099 nm, S = 100.0 %
Leak rate = 0.0010 nm/s; beta = 0.060 nm
Leaky cycle, 30 s: EPC = 0.452 nm, S = 86.7 %
Leaky cycle, 3000 s: EPC = 5.126 nm, S = 98.8 %
Truncated removal: 10 s, strips 5.0 nm oxide
  exposure 3000 s: EPC = 1.515 nm, left = 27.00 nm
  exposure 6000 s: EPC = 1.515 nm, left = 57.00 nm
Swelling at 30 s = 0.908 nm; gauge S = 330 %
Quasi-steady excess depth at 3000 s = 0.171 %
  same with eps ten times larger = 1.650 %
Temperature = 550 K; kT = 0.0474 eV
Potential drop = 1.0 V; drift factor on B = 21.10
Nonlinear-field length, hop 0.3 nm = 3.16 nm
Field at 30 s = 7.68 MV/cm; at 3000 s = 0.59 MV/cm
EPC, uniform-field drift, full removal: 30 s 2.41 nm, 3000 s 24.11 nm
Sputter inputs: 10 ions/(nm^2 s), yield 1e-05
Metal sputtered in 3000 s = 0.0048 nm
Oxide bound set by sputtering = 9.54 um
O-atom density = 1.0e+14 cm^-3; demand/supply = 2.7e-04
+10 K at 1.0 eV: D factor = 1.458, EPC factor at 3000 s = 1.200
Time to oxidise a 50 nm film = 76.1 h
success
```
